**Lowering of the antibonding Sn 5s–O 2p level by off-centre tin**

In a three-level model, a tin displacement u mixes empty Sn 5p_z into the filled antibonding level and shifts it by −M²u²/(E_P − E_A) at small u, with the 5s–O 2p coupling held fixed. Here E_A and E_P are the antibonding and 5p energies at u = 0, and M is the coupling between these two states per unit displacement. The program asserts the quadratic and quartic coefficients against numerical diagonalization, and the absence of any rise for 500 random models with 5p on top. It also asserts the two limits: no shift for M = 0, and a rise when 5p lies below the level. A 16-orbital SnO₄ cluster confirms the geometric couplings and supplies the fourth level that the model omits. For round model parameters, not fitted to SnO, the coefficient is −2.28 eV/Å². The omitted oxygen combination reduces the mixing part to −1.00 eV/Å², while bond stretching adds −1.01 eV/Å². At u = 1.15 Å the quadratic law gives −3.02 eV against −1.99 eV from diagonalizing the three-level model, so it holds only for small displacements.

## Numerical check

```python
# Result under test: in the basis (Sn 5s, radial O 2p combination, Sn 5p_z)
#   H(u) = [[Es, V, ls*u], [V, EO, lo*u], [ls*u, lo*u, EP]]
# the filled antibonding level EA obeys, at fixed V and for small u,
#   EA(u) = EA - M^2/(EP-EA) * u^2 + O(u^4),   M = cs*ls + cO*lo.
# u: displacement of Sn normal to a square of four O atoms; a: half-diagonal
# of the square; cs, cO: amplitudes of the antibonding state at u = 0.
# Vsp, Vsig, Vpi: s-p sigma, p-p sigma and p-p pi bond integrals at length a,
# falling as 1/R^2. field_curv: curvature along z of the ion potential energy
# of an electron at Sn; z_sp: matrix element <5s|z|5p_z>.
# Energies in eV, lengths in angstrom. Parameters are round model values.
import numpy as np
from scipy import constants as const

Es, EO, EP = -3.0, 0.0, 6.0
Vsp, Vsig, Vpi = 1.5, 2.4, -0.6
a, field_curv, z_sp = 2.0, -1.0, 1.0
ls = field_curv * z_sp
lo = -2 * (Vsig - Vpi) / a
V0 = 2 * Vsp
V2 = -1.5 * V0 / a**2


def three_level(u, v2=0.0, ep=EP, lam=(ls, lo)):
    v = V0 + v2 * u**2
    return np.array([[Es, v, lam[0] * u],
                     [v, EO, lam[1] * u],
                     [lam[0] * u, lam[1] * u, ep]])


def quad_coeff(level, h=0.02):
    """Coefficient of u^2 of an even function, by extrapolated differences."""
    def q(x):
        return (level(x) - level(0.0)) / x**2
    return (4 * q(h / 2) - q(h)) / 3


eig = np.linalg.eigvalsh

# Closed forms for the undisplaced site and for the expansion
half = np.hypot((Es - EO) / 2, V0)
EA, EB = (Es + EO) / 2 + half, (Es + EO) / 2 - half
cs = np.sqrt((1 + (Es - EO) / (2 * half)) / 2)
cO = np.sqrt(1 - cs**2)
M = cs * ls + cO * lo
MB = cO * ls - cs * lo
gap = EP - EA
alpha = -M**2 / gap
beta = M**4 / gap**3 + M**2 * MB**2 / (gap**2 * (EA - EB))
assert np.allclose(eig(three_level(0.0)), [EB, EA, EP], atol=1e-12)


def shift3(u):
    return eig(three_level(u))[1] - EA


# Quadratic and quartic coefficients against diagonalization
alpha_num = quad_coeff(lambda u: eig(three_level(u))[1])
assert abs(alpha_num - alpha) < 1e-5
beta_num = (shift3(0.02) - alpha * 0.02**2) / 0.02**4
assert abs(beta_num / beta - 1) < 5e-3   # remaining error is of order u^2

# The level never rises at fixed V, for random models with 5p on top
rng = np.random.default_rng(4)
for _ in range(500):
    e1, e2, v, l1, l2 = rng.normal(size=5) * 3
    low, high = eig(np.array([[e1, v], [v, e2]]))
    top = high + rng.uniform(0.1, 8)
    middle = eig(np.array([[e1, v, l1], [v, e2, l2], [l1, l2, top]]))[1]
    assert low - 1e-10 <= middle <= high + 1e-10

# Conditions: no shift when M = 0; a rise when 5p lies below the level
silent = three_level(0.5, lam=(2 * cO, -2 * cs))
assert abs(eig(silent)[1] - EA) < 1e-10
ep_low = 0.5
rise = quad_coeff(lambda u: eig(three_level(u, ep=ep_low))[2], h=0.01)
assert rise > 0 and abs(rise - M**2 / (EA - ep_low)) < 1e-3

# Amplitude of 5p_z in the displaced state, and its sign relative to 5s
def state(u):
    vec = np.linalg.eigh(three_level(u))[1][:, 1]
    return vec * np.sign(vec[0])


assert abs(state(0.01)[2] / 0.01 - M / (EA - EP)) < 2e-3
assert state(0.2)[0] * state(0.2)[2] > 0

# Full cluster: 4 Sn orbitals (s, px, py, pz) and 12 O 2p orbitals
oxygen = a * np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0], [0, -1, 0]])


def cluster(u):
    upper = np.zeros((16, 16))
    upper[0, 3] = ls * u
    for j, pos in enumerate(oxygen):
        d = pos - np.array([0, 0, u])
        R = np.linalg.norm(d)
        n = d / R
        scale = (a / R)**2
        cols = slice(4 + 3 * j, 7 + 3 * j)
        upper[0, cols] = scale * Vsp * n
        upper[1:4, cols] = scale * (Vpi * np.eye(3)
                                    + (Vsig - Vpi) * np.outer(n, n))
    return np.diag([Es] + [EP] * 3 + [EO] * 12) + upper + upper.T


# Columns: 5s, radial O 2p combination, 5p_z, O 2p_z combination
Q = np.zeros((16, 4))
Q[0, 0] = Q[3, 2] = 1
for j, pos in enumerate(oxygen):
    Q[4 + 3 * j:7 + 3 * j, 1] = pos / (2 * a)
    Q[6 + 3 * j, 3] = 0.5


def four_level(u):
    return Q.T @ cluster(u) @ Q


for u in (0.0, 0.3, 1.15):
    assert np.allclose(cluster(u) @ Q, Q @ four_level(u), atol=1e-12)
assert abs(four_level(1e-4)[1, 2] / 1e-4 - lo) < 1e-6
assert abs(four_level(0.0)[0, 1] - V0) < 1e-12
assert abs(quad_coeff(lambda u: four_level(u)[0, 1]) - V2) < 1e-5

# Bond stretching adds its own lowering of the level
stretch = 2 * cs * cO * V2
both = quad_coeff(lambda u: eig(three_level(u, v2=V2))[1])
assert abs(both - alpha - stretch) < 1e-5

# Energy of the four electrons in the two filled levels: V2 drops out
W = 2 * (M**2 / gap + MB**2 / (EP - EB))
for v2 in (0.0, V2):
    filled = quad_coeff(lambda u: 2 * eig(three_level(u, v2=v2))[:2].sum())
    assert abs(filled + W) < 1e-5

# Fourth level: odd O 2p_z combination
mu = -2 * Vsp / a
odd_block = np.array([[EP, 2 * Vpi], [2 * Vpi, EO]])
m = np.array([M, cs * mu])
mix4 = m @ np.linalg.solve(EA * np.eye(2) - odd_block, m)
push_up = (cs * mu)**2 / (EA - EO)
total4 = quad_coeff(lambda u: eig(four_level(u))[2])
assert abs(total4 - mix4 - stretch) < 1e-5
assert mix4 > alpha and push_up > 0
filled4 = quad_coeff(lambda u: 2 * eig(four_level(u))[:3].sum())

# Ion field: effective charge, coupling and even shifts of the site energies
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
charge = -field_curv * a**3 / (4 * coulomb)


def pot_sn(z):
    return 4 * charge * coulomb / np.hypot(a, z)


def pot_o(z):
    return -charge * coulomb / np.hypot(a, z)


slope = (pot_sn(0.011) - pot_sn(0.009)) / 0.002
assert abs(slope * z_sp / 0.01 - ls) < 1e-3
site_s, site_o = quad_coeff(pot_sn), quad_coeff(pot_o)
assert abs(site_s - field_curv / 2) < 1e-5
assert abs(site_o + field_curv / 8) < 1e-5
ion_shift = cs**2 * site_s + cO**2 * site_o

# Spin-orbit coupling in the 5p shell (rough strength)
zeta = 0.3
eps = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[i, j, k], eps[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS = sum(np.kron(-1j * eps[k], pauli[k] / 2) for k in range(3))


def spin_orbit_level(u):
    orb = np.diag([Es, EO, EP, EP, EP])
    pick = np.ix_([0, 1, 4], [0, 1, 4])
    orb[pick] = three_level(u)
    H = np.kron(orb, np.eye(2)).astype(complex)
    H[4:, 4:] += zeta * LS
    return eig(H)[2]


alpha_so = quad_coeff(spin_orbit_level)
so_formula = -M**2 * (2 / 3 / (gap + zeta / 2) + 1 / 3 / (gap - zeta))
assert abs(alpha_so - so_formula) < 1e-5

# Spread of the 5p level by 1 eV either way, as a stand-in for dispersion
alpha_5 = quad_coeff(lambda u: eig(three_level(u, ep=EP - 1))[1])
alpha_7 = quad_coeff(lambda u: eig(three_level(u, ep=EP + 1))[1])

# Thermal motion about a displaced site, chosen net stiffness
T, K_net, u0 = 300.0, 5.0, 0.2
kT = const.k * T / const.e
rms = np.sqrt(kT / K_net)
mass = 118.7 * const.atomic_mass
quantum = const.hbar * np.sqrt(K_net * const.e * 1e20 / mass) / const.e
assert quantum < kT   # classical amplitude is a fair estimate
level_slope = (shift3(u0 + 1e-4) - shift3(u0 - 1e-4)) / 2e-4
spread = abs(level_slope) * rms

bohr = const.physical_constants["Bohr radius"][0] * 1e10
hartree = const.physical_constants["Hartree energy in eV"][0]
u10 = np.sqrt(0.1 * abs(alpha) / beta)

print(f"Es, EO, EP = {Es:.1f}, {EO:.1f}, {EP:.1f} eV")
print(f"Vsp, Vsig, Vpi = {Vsp:.1f}, {Vsig:.1f}, {Vpi:.1f} eV")
print(f"half-diagonal a = {a:.1f} A; V0 = {V0:.1f} eV")
print(f"field curvature = {field_curv:.1f} eV/A^2; z_sp = {z_sp:.1f} A")
print(f"couplings ls, lo = {ls:.2f}, {lo:.2f} eV/A")
print(f"EA = {EA:.4f} eV; EB = {EB:.4f} eV; gap EP-EA = {gap:.4f} eV")
print(f"cs = {cs:.4f}; cO = {cO:.4f}; 5s weight = {cs**2:.4f}")
print(f"M = {M:.4f} eV/A; MB = {MB:.4f} eV/A")
print(f"u^2 coefficient, formula         = {alpha:.4f} eV/A^2")
print(f"u^2 coefficient, diagonalization = {alpha_num:.4f} eV/A^2")
print(f"u^2 coefficient = {alpha * bohr**2 / hartree:.5f} hartree/bohr^2")
print(f"u^4 coefficient, formula         = {beta:.4f} eV/A^4")
print(f"u^4 coefficient, diagonalization = {beta_num:.4f} eV/A^4")
print(f"u where u^4 term is 10% of u^2 term = {u10:.3f} A")
print("level shift in eV: exact, u^2 law, u^2 + u^4 law")
for u in (0.1, 0.2, 0.4, 1.15):
    s2 = alpha * u**2
    print(f" u = {u:.2f} A: {shift3(u):.4f}, {s2:.4f}, {s2 + beta*u**4:.4f}")
print(f"5p amplitude at u = 0.2 A: exact {state(0.2)[2]:.4f}, "
      f"first order {M * 0.2 / (EA - EP):.4f}")
print(f"5p weight at u = 0.2 A = {state(0.2)[2]**2:.4f}")
cloud = 2 * state(0.2)[0] * state(0.2)[2] * z_sp
print(f"three-level s-p cloud shift away from O at u = 0.2 A = {cloud:.3f} A")
print(f"if EP = {ep_low:.1f} eV: u^2 coefficient = {rise:+.3f} eV/A^2")
print(f"V2 = {V2:.4f} eV/A^2; stretching term = {stretch:.4f} eV/A^2")
print(f"5p mixing + stretching = {both:.4f} eV/A^2")
print(f"filled-level energy gain W = {W:.4f} eV/A^2")
print(f"critical stiffness 2W, three levels only = {2 * W:.3f} eV/A^2")
print(f"5s to odd O 2p_z coupling = {mu:.2f} eV/A")
print(f"5p_z to odd O 2p_z coupling = {2 * Vpi:.2f} eV")
print(f"rise from odd O 2p_z alone = {push_up:+.4f} eV/A^2")
print(f"mixing with both odd levels = {mix4:.4f} eV/A^2")
print(f"four-level total with stretching = {total4:.4f} eV/A^2")
print(f"four-level filled energy change = {filled4:.4f} eV/A^2")
shift4 = eig(four_level(1.15))[2] - eig(four_level(0.0))[2]
print(f"four-level shift at u = 1.15 A = {shift4:.4f} eV")
print(f"effective ion charge = {charge:.3f} e")
print(f"site terms: Sn {site_s:.3f}, O {site_o:+.3f} eV/A^2")
print(f"ion-field shift of the level = {ion_shift:.4f} eV/A^2")
print(f"spin-orbit {zeta:.1f} eV: coefficient = {alpha_so:.4f} eV/A^2")
print(f"EP = {EP-1:.0f} and {EP+1:.0f} eV: coefficient = "
      f"{alpha_5:.3f} and {alpha_7:.3f} eV/A^2")
print(f"T = {T:.0f} K: kT = {kT:.4f} eV; K_net = {K_net:.1f} eV/A^2")
print(f"vibration quantum = {quantum:.4f} eV; rms motion = {rms:.4f} A")
print(f"thermal spread of level at u = {u0:.1f} A = {spread:.4f} eV")
print("all assertions hold")
```

It prints:

```
Es, EO, EP = -3.0, 0.0, 6.0 eV
Vsp, Vsig, Vpi = 1.5, 2.4, -0.6 eV
half-diagonal a = 2.0 A; V0 = 3.0 eV
field curvature = -1.0 eV/A^2; z_sp = 1.0 A
couplings ls, lo = -1.00, -3.00 eV/A
EA = 1.8541 eV; EB = -4.8541 eV; gap EP-EA = 4.1459 eV
cs = 0.5257; cO = 0.8507; 5s weight = 0.2764
M = -3.0777 eV/A; MB = 0.7265 eV/A
u^2 coefficient, formula         = -2.2847 eV/A^2
u^2 coefficient, diagonalization = -2.2847 eV/A^2
u^2 coefficient = -0.02351 hartree/bohr^2
u^4 coefficient, formula         = 1.3024 eV/A^4
u^4 coefficient, diagonalization = 1.3018 eV/A^4
u where u^4 term is 10% of u^2 term = 0.419 A
level shift in eV: exact, u^2 law, u^2 + u^4 law
 u = 0.10 A: -0.0227, -0.0228, -0.0227
 u = 0.20 A: -0.0894, -0.0914, -0.0893
 u = 0.40 A: -0.3371, -0.3656, -0.3322
 u = 1.15 A: -1.9926, -3.0215, -0.7436
5p amplitude at u = 0.2 A: exact 0.1437, first order 0.1485
5p weight at u = 0.2 A = 0.0207
three-level s-p cloud shift away from O at u = 0.2 A = 0.150 A
if EP = 0.5 eV: u^2 coefficient = +6.995 eV/A^2
V2 = -1.1250 eV/A^2; stretching term = -1.0062 eV/A^2
5p mixing + stretching = -3.2909 eV/A^2
filled-level energy gain W = 4.6667 eV/A^2
critical stiffness 2W, three levels only = 9.333 eV/A^2
5s to odd O 2p_z coupling = -1.50 eV/A
5p_z to odd O 2p_z coupling = -1.20 eV
rise from odd O 2p_z alone = +0.3354 eV/A^2
mixing with both odd levels = -1.0035 eV/A^2
four-level total with stretching = -2.0098 eV/A^2
four-level filled energy change = -2.5991 eV/A^2
four-level shift at u = 1.15 A = -1.3280 eV
effective ion charge = 0.139 e
site terms: Sn -0.500, O +0.125 eV/A^2
ion-field shift of the level = -0.0477 eV/A^2
spin-orbit 0.3 eV: coefficient = -2.2909 eV/A^2
EP = 5 and 7 eV: coefficient = -3.011 and -1.841 eV/A^2
T = 300 K: kT = 0.0259 eV; K_net = 5.0 eV/A^2
vibration quantum = 0.0133 eV; rms motion = 0.0719 A
thermal spread of level at u = 0.2 A = 0.0629 eV
all assertions hold
```
